# Equal recombination rates do not make electron and hole lifetimes equal: a program that tests the result

```python
"""Equal steady-state capture rates do not imply equal carrier lifetimes.

Result under test, for one trap level of density N and pair generation G:
    tau_p - tau_n = N (f - f0) / G,
with tau_n = dn/G, tau_p = dp/G. Equality holds only if cn(1-f0) = cp f0.
dn, dp: excess free electron and hole densities; f: trap electron occupancy;
f0, n0, p0: equilibrium values; cn, cp: capture coefficients;
n1, p1: free densities when the Fermi level lies at the trap level.
Example units: cm^-3, s, cm^3/s. Random tests use dimensionless values.
Material parameters are rough values for interstitial iron in p-type silicon.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq


def make_system(n0, p0, n1, N, cn, cp):
    return SimpleNamespace(n0=n0, p0=p0, n1=n1, p1=n0 * p0 / n1,
                           N=N, cn=cn, cp=cp, f0=n0 / (n0 + n1))


def capture_rates(s, dn, dp):
    """Net capture rates from their definitions, with local neutrality."""
    f = s.f0 + (dp - dn) / s.N
    electron = s.cn * s.N * ((s.n0 + dn) * (1 - f) - s.n1 * f)
    hole = s.cp * s.N * ((s.p0 + dp) * f - s.p1 * (1 - f))
    return np.array([electron, hole])


def rate_matrix(s, dn=0.0, dp=0.0):
    """Derivatives of the two capture rates with respect to dn and dp."""
    f = s.f0 + (dp - dn) / s.N
    A = s.n0 + dn + s.n1
    B = s.p0 + dp + s.p1
    return np.array([[s.cn * (s.N * (1 - f) + A), -s.cn * A],
                     [-s.cp * B, s.cp * (s.N * f + B)]])


def evolve(s, G, start, t_end, density_scale, times=None):
    result = solve_ivp(lambda t, y: G - capture_rates(s, *y),
                       (0, t_end), start, method="Radau", t_eval=times,
                       jac=lambda t, y: -rate_matrix(s, *y),
                       rtol=1e-9, atol=1e-9 * density_scale)
    assert result.success
    return result.y


def steady_state(s, G):
    """Solve the single neutrality equation for the trap occupancy."""
    def electrons(f):
        return (G / (s.cn * s.N) + s.n1 * f) / (1 - f)

    def holes(f):
        return (G / (s.cp * s.N) + s.p1 * (1 - f)) / f

    fixed_charge = s.p0 - s.n0 - s.N * s.f0
    f = brentq(lambda x: holes(x) - electrons(x) - s.N * x - fixed_charge,
               1e-14, 1 - 1e-12, xtol=1e-20, rtol=1e-15, maxiter=1000)
    return electrons(f) - s.n0, holes(f) - s.p0, f


def low_injection_lifetimes(s):
    a, b = s.N * (1 - s.f0), s.N * s.f0
    A, B = s.n0 + s.n1, s.p0 + s.p1
    D = s.N * (s.n0 + s.p0 + s.N * s.f0 * (1 - s.f0))
    return (((b + B) / s.cn + A / s.cp) / D,
            ((a + A) / s.cp + B / s.cn) / D)


# Random systems: time evolution against the occupancy equation and sign rule.
rng = np.random.default_rng(4)
signs = []
for _ in range(12):
    n0, p0, n1, N, cn, cp, G = 10 ** rng.uniform(-0.7, 0.7, 7)
    s = make_system(n0, p0, n1, N, cn, cp)
    dn, dp = evolve(s, G, [0.0, 0.0], 1e5, 1.0)[:, -1]
    dn_root, dp_root, f_root = steady_state(s, G)
    assert np.allclose([dn, dp], [dn_root, dp_root], rtol=1e-5, atol=1e-7)
    assert np.isclose(dp - dn, N * (f_root - s.f0), rtol=1e-4, atol=1e-6)
    sign = np.sign(cn * (1 - s.f0) - cp * s.f0)
    assert np.sign(dp - dn) == sign
    signs.append(sign)
assert min(signs) < 0 < max(signs)

# The special equality case, approached from unequal initial excesses.
special = make_system(2.0, 1.0, 3.0, 2.0, 1.0, 1.5)
for G in (0.1, 10.0):
    dn, dp = evolve(special, G, [0.5, 0.3], 1e4, 1.0)[:, -1]
    assert np.isclose(dn, dp, rtol=1e-6, atol=1e-7)

# Rough parameters of the silicon example.
T = 300.0
kT = const.k * T / const.e
Nc, Nv, gap = 2.8e19, 2.6e19, 1.12
level_above_valence = 0.38
ni = np.sqrt(Nc * Nv) * np.exp(-gap / (2 * kT))
p0, Nt, cn, cp = 1e16, 1e13, 8e-7, 1e-9
p1 = Nv * np.exp(-level_above_valence / kT)
iron = make_system(ni**2 / p0, p0, ni**2 / p1, Nt, cn, cp)
tau_n, tau_p = low_injection_lifetimes(iron)

# Linearisation: finite differences of the defining rates.
h = 1e9
finite_difference = np.column_stack([
    (capture_rates(iron, h, 0) - capture_rates(iron, -h, 0)) / (2 * h),
    (capture_rates(iron, 0, h) - capture_rates(iron, 0, -h)) / (2 * h)])
M = rate_matrix(iron)
assert np.allclose(M, finite_difference, rtol=1e-6, atol=0)
assert np.allclose(np.linalg.solve(finite_difference, [1, 1]),
                   [tau_n, tau_p], rtol=1e-6, atol=0)

# Main steady state by time evolution, and the eliminated-occupancy rate.
G_main = 1e18
dn_t, dp_t = evolve(iron, G_main, [0.0, 0.0], 2e-5, 1e11)[:, -1]
dn_main, dp_main, f_main = steady_state(iron, G_main)
assert np.allclose([dn_t, dp_t], [dn_main, dp_main], rtol=1e-5, atol=0)
rates = capture_rates(iron, dn_t, dp_t)
assert np.allclose(rates, G_main, rtol=1e-5, atol=0)
n, p = iron.n0 + dn_t, iron.p0 + dp_t
srh_rate = Nt * cn * cp * (n * p - ni**2) / (
    cn * (n + iron.n1) + cp * (p + iron.p1))
assert np.isclose(srh_rate, G_main, rtol=1e-5)

# Simple p-type estimates and the formula that assumes equal excesses.
dwell = 1 / (cp * p0)
critical_density = p0 * cp / cn
assert np.isclose(tau_p - tau_n, dwell, rtol=5e-3)
assert np.isclose(tau_p / tau_n, 1 + Nt / critical_density, rtol=5e-3)
tau_equal = ((iron.n0 + iron.n1) / (cp * Nt)
             + (iron.p0 + iron.p1) / (cn * Nt)) / (iron.n0 + iron.p0)

# A small pulse: integrated excesses and later densities.
pulse = 1e8
times = np.linspace(0, 4e-6, 4001)
decay = evolve(iron, 0.0, [pulse, pulse], times[-1], pulse, times)
areas = simpson(decay, x=times, axis=1) / pulse
assert np.allclose(areas, [tau_n, tau_p], rtol=1e-3, atol=0)
linear_later = expm(-M * times[1000]) @ np.array([pulse, pulse])
assert np.allclose(decay[:, 1000], linear_later, rtol=2e-3, atol=0)
eigenvalues, eigenvectors = np.linalg.eig(M)
slow = np.argmin(eigenvalues)
decay_times = np.sort(1 / eigenvalues)[::-1]
late_ratio = eigenvectors[1, slow] / eigenvectors[0, slow]

# High-injection limit of the model.
tau_high = 1 / (cn * Nt) + 1 / (cp * Nt)
dn_high, dp_high, f_high = steady_state(iron, 1e24)
assert np.allclose([dn_high / 1e24, dp_high / 1e24], tau_high, rtol=1e-3)
assert np.isclose(f_high, cn / (cn + cp), rtol=1e-3)

print(f"Temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"Nc, Nv: {Nc:.2e}, {Nv:.2e} cm^-3; gap: {gap:.2f} eV")
print(f"Intrinsic density ni: {ni:.3e} cm^-3")
print(f"p0: {p0:.1e}; n0: {iron.n0:.3e} cm^-3")
print(f"Trap density: {Nt:.1e} cm^-3")
print(f"Trap level above valence band: {level_above_valence:.2f} eV")
print(f"cn: {cn:.1e}; cp: {cp:.1e} cm^3/s")
print(f"n1: {iron.n1:.3e}; p1: {iron.p1:.3e} cm^-3")
print(f"Equilibrium occupancy f0: {iron.f0:.3e}")
print(f"Sign rule: cn(1-f0)={cn*(1-iron.f0):.3e} cm^3/s")
print(f"Sign rule: cp*f0={cp*iron.f0:.3e} cm^3/s")
print(f"Low-injection tau_n: {tau_n*1e9:.2f} ns")
print(f"Low-injection tau_p: {tau_p*1e9:.2f} ns")
print(f"Low-injection tau_p/tau_n: {tau_p/tau_n:.3f}")
print(f"tau_p-tau_n: {(tau_p-tau_n)*1e9:.2f} ns")
print(f"Dwell estimate 1/(cp p0): {dwell*1e9:.2f} ns")
print(f"Formula assuming dn=dp: {tau_equal*1e9:.2f} ns")
print(f"Density p0*cp/cn: {critical_density:.3e} cm^-3")
print(f"Main G: {G_main:.1e} cm^-3/s")
print(f"Main Rn, Rp: {rates[0]:.5e}, {rates[1]:.5e} cm^-3/s")
print(f"Main dn, dp: {dn_main:.4e}, {dp_main:.4e} cm^-3")
print(f"Main extra trapped electrons: {Nt*(f_main-iron.f0):.4e} cm^-3")

print("G(cm^-3/s) dn(cm^-3) dp(cm^-3) f tau_n(ns) tau_p(ns)")
other_fractions = []
auger_coefficient, radiative_coefficient = 1e-30, 5e-15
for G in (1e17, 1e18, 1e19, 1e20, 2e20):
    dn, dp, f = steady_state(iron, G)
    n, p = iron.n0 + dn, iron.p0 + dp
    other = (n * p - ni**2) * (auger_coefficient * (n + p)
                              + radiative_coefficient)
    other_fractions.append(other / G)
    print(f"{G:.0e} {dn:.3e} {dp:.3e} {f:.4f} "
          f"{dn/G*1e9:.1f} {dp/G*1e9:.1f}")

print("Low injection: Nt(cm^-3) tau_n(ns) tau_p(ns) ratio")
for density in (1e11, 1e12, 1e13, 1e14):
    s = make_system(iron.n0, p0, iron.n1, density, cn, cp)
    G = 1e3 * density
    dn, dp, _ = steady_state(s, G)
    assert np.allclose([dn / G, dp / G], low_injection_lifetimes(s),
                       rtol=1e-3, atol=0)
    print(f"{density:.0e} {dn/G*1e9:.2f} {dp/G*1e9:.2f} {dp/dn:.4f}")

print(f"Pulse areas/pulse: {areas[0]*1e9:.2f}, {areas[1]*1e9:.2f} ns")
print(f"Two decay times: {decay_times[0]*1e9:.2f}, "
      f"{decay_times[1]*1e9:.2f} ns")
print(f"Late-decay dp/dn: {late_ratio:.3f}")
print(f"Model high-injection lifetime: {tau_high*1e6:.2f} us")
print(f"Model high-injection occupancy: {cn/(cn+cp):.5f}")

# Size omitted effects with rough material parameters.
boron_density = Nv / 4 * np.exp(-0.045 / kT)
boron_response = p0 / (p0 + boron_density)
M_boron = M.copy()
M_boron[0, 1] -= cn * (iron.n0 + iron.n1) * boron_response
M_boron[1, 1] += cp * (iron.p0 + iron.p1) * boron_response
tau_boron = np.linalg.solve(M_boron, [1, 1])
coulomb_radius_cm = 100 * const.e / (
    4 * np.pi * const.epsilon_0 * 11.7 * kT)
iron_diffusion = 1e-3 * np.exp(-0.66 / kT)
pairing_time = 1 / (4 * np.pi * coulomb_radius_cm * iron_diffusion * p0)
diffusion_length_um = np.sqrt(30 * tau_n) * 1e4
one_sun_generation = 0.040 / const.e / 0.018

T_hot = 350.0
kT_hot = const.k * T_hot / const.e
band_scale = (T_hot / T) ** 1.5
ni_hot = band_scale * np.sqrt(Nc * Nv) * np.exp(-gap / (2 * kT_hot))
p1_hot = band_scale * Nv * np.exp(-level_above_valence / kT_hot)
cp_hot = cp * np.exp(0.045 * (1 / kT - 1 / kT_hot))
hot = make_system(ni_hot**2 / p0, p0, ni_hot**2 / p1_hot, Nt, cn, cp_hot)
tau_hot = low_injection_lifetimes(hot)
ratios = []
for factor in (0.5, 2.0):
    s = make_system(iron.n0, p0, iron.n1, Nt, cn, factor * cp)
    tn, tp = low_injection_lifetimes(s)
    ratios.append(tp / tn)

print(f"Rough one-sun mean G, 180 um: {one_sun_generation:.2e} cm^-3/s")
print(f"Auger+radiative/G at main G: {100*other_fractions[1]:.4f} %")
print(f"Auger+radiative/G at largest G: {100*other_fractions[-1]:.2f} %")
print(f"Boron hole-storage response: {100*boron_response:.2f} %")
print(f"tau_p with boron response: {tau_boron[1]*1e9:.2f} ns")
print(f"Degeneracy correction p0/(sqrt(8)Nv): {p0/(np.sqrt(8)*Nv):.2e}")
print(f"Iron-boron pairing time: {pairing_time/60:.1f} min")
print(f"Electron diffusion length: {diffusion_length_um:.1f} um")
print(f"Lifetime ratio at {T_hot:.0f} K: {tau_hot[1]/tau_hot[0]:.3f}")
print(f"Ratio for cp halved, doubled: {ratios[0]:.3f}, {ratios[1]:.3f}")
print("all good")
```

Running it gives:

```
Temperature: 300 K; kT: 0.02585 eV
Nc, Nv: 2.80e+19, 2.60e+19 cm^-3; gap: 1.12 eV
Intrinsic density ni: 1.056e+10 cm^-3
p0: 1.0e+16; n0: 1.114e+04 cm^-3
Trap density: 1.0e+13 cm^-3
Trap level above valence band: 0.38 eV
cn: 8.0e-07; cp: 1.0e-09 cm^3/s
n1: 1.037e+07; p1: 1.075e+13 cm^-3
Equilibrium occupancy f0: 1.073e-03
Sign rule: cn(1-f0)=7.991e-07 cm^3/s
Sign rule: cp*f0=1.073e-12 cm^3/s
Low-injection tau_n: 125.13 ns
Low-injection tau_p: 225.03 ns
Low-injection tau_p/tau_n: 1.798
tau_p-tau_n: 99.89 ns
Dwell estimate 1/(cp p0): 100.00 ns
Formula assuming dn=dp: 125.13 ns
Density p0*cp/cn: 1.250e+13 cm^-3
Main G: 1.0e+18 cm^-3/s
Main Rn, Rp: 1.00000e+18, 1.00000e+18 cm^-3/s
Main dn, dp: 1.2640e+11, 2.2629e+11 cm^-3
Main extra trapped electrons: 9.9890e+10 cm^-3
G(cm^-3/s) dn(cm^-3) dp(cm^-3) f tau_n(ns) tau_p(ns)
1e+17 1.253e+10 2.252e+10 0.0021 125.3 225.2
1e+18 1.264e+11 2.263e+11 0.0111 126.4 226.3
1e+19 1.390e+12 2.389e+12 0.1009 139.0 238.9
1e+20 3.553e+14 3.650e+14 0.9648 3553.5 3649.9
2e+20 1.004e+16 1.005e+16 0.9975 50199.9 50249.8
Low injection: Nt(cm^-3) tau_n(ns) tau_p(ns) ratio
1e+11 12514.69 12614.59 1.0080
1e+12 1251.47 1351.36 1.0798
1e+13 125.15 225.04 1.7982
1e+14 12.51 112.41 8.9819
Pulse areas/pulse: 125.13, 225.03 ns
Two decay times: 125.13, 99.89 ns
Late-decay dp/dn: 4.957
Model high-injection lifetime: 100.13 us
Model high-injection occupancy: 0.99875
Rough one-sun mean G, 180 um: 1.39e+19 cm^-3/s
Auger+radiative/G at main G: 0.0019 %
Auger+radiative/G at largest G: 3.53 %
Boron hole-storage response: 0.87 %
tau_p with boron response: 223.09 ns
Degeneracy correction p0/(sqrt(8)Nv): 1.36e-04
Iron-boron pairing time: 34.1 min
Electron diffusion length: 19.4 um
Lifetime ratio at 350 K: 1.610
Ratio for cp halved, doubled: 2.597, 1.399
all good
```
